Misfit strain and the Curie temperatures of clamped BaTiO3 and SrTiO3 films

**The problem**

A single-domain ferroelectric film, cubic when unpolarized, grows coherently on a thick cubic (001) substrate. The substrate imposes the in-plane lattice parameter b on a film whose stress-free cubic parameter is a₀. The misfit strain is

u = (b − a₀)/a₀,

positive in tension. The top surface is free, and the film is short-circuited, so the macroscopic electric field is zero. Starting from the Devonshire energy at given stress, find the temperatures at which the unpolarized film becomes unstable to in-plane and to out-of-plane polarization. Evaluate them for BaTiO3 and SrTiO3 at u = ±0.5 %, and decide when they are transition temperatures.

Axes 1 and 2 lie in the film and axis 3 is its normal. Stresses σ and strains S carry Voigt indices, with S₆ the engineering shear strain (twice the tensor component). The energy density is

G(P,σ) = L(P) − ½ σ·sσ − σ·e(P),

where s is the cubic compliance matrix and e the spontaneous strain:

e₁ = Q₁₁P₁² + Q₁₂(P₂² + P₃²),
e₂ = Q₁₁P₂² + Q₁₂(P₁² + P₃²),
e₆ = Q₄₄P₁P₂.

The stress-free part is

L = a₁(P₁² + P₂² + P₃²) + a₁₁(P₁⁴ + P₂⁴ + P₃⁴) + a₁₂(P₁²P₂² + P₂²P₃² + P₃²P₁²) + L₆,

L₆ = a₁₁₁(P₁⁶ + P₂⁶ + P₃⁶) + a₁₁₂[P₁⁴(P₂² + P₃²) + P₂⁴(P₁² + P₃²) + P₃⁴(P₁² + P₂²)] + a₁₂₃P₁²P₂²P₃².

In the classical regime a₁ = (T − T₀)/(2ε₀C). The factor 2 follows from E = ∂G/∂P = 2a₁P for a small polarization: the susceptibility P/(ε₀E) is then C/(T − T₀), the Curie–Weiss law.

**A tempting solution**

The strains are S = −∂G/∂σ = sσ + e. The substrate fixes S₁ = S₂ = u and S₆ = 0, while the free surface gives σ₃ = σ₄ = σ₅ = 0. Hence

s₁₁σ₁ + s₁₂σ₂ + e₁ = u,
s₁₂σ₁ + s₁₁σ₂ + e₂ = u,
s₄₄σ₆ + Q₄₄P₁P₂ = 0.

The first two equations separate when added and subtracted. Define

s₊ = s₁₁ + s₁₂, s₋ = s₁₁ − s₁₂, Σ = σ₁ + σ₂, D = σ₁ − σ₂,

q = e₁ + e₂ = (Q₁₁ + Q₁₂)(P₁² + P₂²) + 2Q₁₂P₃²,
d = e₁ − e₂ = (Q₁₁ − Q₁₂)(P₁² − P₂²).

Then

Σ = (2u − q)/s₊, D = −d/s₋, σ₆ = −Q₄₄P₁P₂/s₄₄.

It seems natural to put these stresses back into G and minimize over P. At P = 0 only Σ contains the misfit, so its part of G suffices. Since σ₁² + σ₂² = (Σ² + D²)/2 and σ₁σ₂ = (Σ² − D²)/4, the Σ part of ½σ·sσ is s₊Σ²/4. Likewise σ₁e₁ + σ₂e₂ = ½Σq + ½Dd. Therefore

G_Σ = −s₊Σ²/4 − ½Σq
= −(2u − q)²/(4s₊) − q(2u − q)/(2s₊)
= [−4u² + 4uq − q² − 4uq + 2q²]/(4s₊)
= −u²/s₊ + q²/(4s₊).

The terms linear in q cancel. The misfit adds a constant, and the remaining term is quartic in P. This solution concludes that both instabilities stay at T₀, whatever the strain.

**Where it fails**

The stresses are correct, and so is the algebra. The fault is in the function that was minimized. The differential of G is

dG = E·dP − S·dσ.

Setting ∂G/∂P = 0 gives the zero-field condition E = 0 only if the stress is held constant during the derivative. In the tempting solution the stress was a function of P. Along the constrained path S₁ = S₂ = u and S₆ = 0, so what was set to zero is

dG/dP_i = E_i − u ∂Σ/∂P_i = E_i + (u/s₊) ∂q/∂P_i.

The second term does not belong to the equation of state. It is linear in u and removes the misfit coupling contained in E_i.

In physical terms, −S·σ in G is the potential energy of a loading device that maintains the stress. A rigid substrate maintains strain instead. It does no work when the film polarizes, because the in-plane dimensions do not change, and the stress adjusts. The potential must therefore have S₁, S₂, S₆ as its natural variables in place of σ₁, σ₂, σ₆:

G̃ = G + S₁σ₁ + S₂σ₂ + S₆σ₆.

Its differential is

dG̃ = E·dP + σ₁dS₁ + σ₂dS₂ + σ₆dS₆ − S₃dσ₃ − S₄dσ₄ − S₅dσ₅.

With the clamped strains and the free-surface stresses held fixed, ∂G̃/∂P = E. At zero field the film minimizes G̃. The transform involves three stress components, not six, because the film may still change its thickness and shear out of the plane.

**The correct potential**

Let W = ½σ·sσ. From the expressions above,

W = ½[s₁₁(σ₁² + σ₂²) + 2s₁₂σ₁σ₂ + s₄₄σ₆²]
= s₊Σ²/4 + s₋D²/4 + ½s₄₄σ₆².

Since S = sσ + e, the added terms equal σ·S = 2W + σ·e. Hence

G̃ = (L − W − σ·e) + (2W + σ·e) = L + W.

The elastic energy now enters with a positive sign, as it should for a strained body. Inserting the stresses gives

G̃ = L + (2u − q)²/(4s₊) + d²/(4s₋) + Q₄₄²P₁²P₂²/(2s₄₄),

and the first square expands to

(2u − q)²/(4s₊) = u²/s₊ − uq/s₊ + q²/(4s₊).

The term −uq/s₊ is the misfit coupling. Writing q out and collecting the quadratic terms,

a₁* = a₁ − u(Q₁₁ + Q₁₂)/s₊ for P₁² and P₂²,
a₃* = a₁ − 2uQ₁₂/s₊ for P₃².

This can be checked without the transform. At P = 0 the film carries σ₁ = σ₂ = u/s₊. The equation of state at constant stress gives, to first order in P,

E₁ = 2P₁(a₁ − Q₁₁σ₁ − Q₁₂σ₂), E₃ = 2P₃[a₁ − Q₁₂(σ₁ + σ₂)].

Inserting the stress reproduces a₁* and a₃*. The change of stress with P is itself quadratic in P, so it affects E only at third order. That is why the linear stability limit can be found at constant stress, although the quartic energy cannot.

**The two temperatures**

No term P₁P₂ appears to first power, so P₁, P₂ and P₃ are independent modes at P = 0. Each becomes unstable when its coefficient vanishes. For P₁ and P₂,

(T − T₀)/(2ε₀C) = u(Q₁₁ + Q₁₂)/s₊,

and for P₃ the right side is 2uQ₁₂/s₊. Thus

T_in = T₀ + 2ε₀C u(Q₁₁ + Q₁₂)/(s₁₁ + s₁₂),

T_out = T₀ + 4ε₀C uQ₁₂/(s₁₁ + s₁₂).

Mechanical stability requires s₁₁ + s₁₂ > 0. Both materials have Q₁₁ + Q₁₂ > 0 and Q₁₂ < 0. In-plane polarization lengthens the film's in-plane dimensions on average, which relieves tension, so tension raises T_in. Out-of-plane polarization shortens them, so compression raises T_out. The difference

T_in − T_out = 2ε₀C u(Q₁₁ − Q₁₂)/(s₁₁ + s₁₂)

has the sign of u. On cooling, the first instability is in-plane under tension and out-of-plane under compression, and in both cases it lies above T₀. At u = 0 the two coincide at T₀.

**When is an instability a transition?**

The higher temperature is the transition temperature if no polarized state already has lower energy there. This depends on the quartic terms. The square of q is

q² = (Q₁₁ + Q₁₂)²(P₁² + P₂²)² + 4Q₁₂(Q₁₁ + Q₁₂)(P₁² + P₂²)P₃² + 4Q₁₂²P₃⁴.

Dividing by 4s₊ gives the terms containing P₃ at once:

a₃₃* = a₁₁ + Q₁₂²/s₊ for P₃⁴,
a₁₃* = a₁₂ + Q₁₂(Q₁₁ + Q₁₂)/s₊ for (P₁² + P₂²)P₃².

For P₁⁴ and P₂⁴ both q² and d² contribute:

a₁₁* = a₁₁ + (Q₁₁ + Q₁₂)²/(4s₊) + (Q₁₁ − Q₁₂)²/(4s₋)
= a₁₁ + [(Q₁₁² + Q₁₂²)s₁₁ − 2Q₁₁Q₁₂s₁₂]/[2(s₁₁² − s₁₂²)].

The second line uses s₊s₋ = s₁₁² − s₁₂², s₊ + s₋ = 2s₁₁ and s₋ − s₊ = −2s₁₂. For P₁²P₂² the cross term of q² is positive and that of d² negative, and the shear energy adds its part:

a₁₂* = a₁₂ + (Q₁₁ + Q₁₂)²/(2s₊) − (Q₁₁ − Q₁₂)²/(2s₋) + Q₄₄²/(2s₄₄)
= a₁₂ − [(Q₁₁² + Q₁₂²)s₁₂ − 2Q₁₁Q₁₂s₁₁]/(s₁₁² − s₁₂²) + Q₄₄²/(2s₄₄).

The sixth-order terms are unchanged, because the elastic energy is at most quartic in P. The tempting solution would have found these same quartic coefficients, since G and G̃ differ by uΣ, which contains P only quadratically.

**BaTiO3**

The inputs are rough literature-size values, so the results carry about two significant figures; further digits only let the arithmetic be followed. They are C = 1.7×10⁵ K, T₀ = 380 K, Q₁₁ = 0.110 and Q₁₂ = −0.043 m⁴/C², s₁₁ = 8.3 and s₁₂ = −2.7 TPa⁻¹. The remaining coefficients are listed in the numerical output.

For the in-plane shift,

(Q₁₁ + Q₁₂)/s₊ = 0.067/(5.6×10⁻¹²) = 1.196×10¹⁰ J m/C²,
2ε₀C = 3.01×10⁻⁶ K C²/(J m).

Their product is 3.60×10⁴ K per unit strain, or 360 K per percent. Replacing 0.067 by 2Q₁₂ = −0.086 gives −462 K per percent for the out-of-plane shift. Therefore

u = +0.5 %: T_in = 380 + 180 = 560 K, T_out = 380 − 231 = 149 K;

u = −0.5 %: T_in = 380 − 180 = 200 K, T_out = 380 + 231 = 611 K.

The unpolarized film at +0.5 % carries a biaxial stress of 0.89 GPa.

The free crystal of this model has a first-order transition. Along one axis its energy is P²(a₁ + a₁₁P² + a₁₁₁P⁴). A polarized minimum reaches zero energy when the bracket has a double root, so that

a₁ = a₁₁²/(4a₁₁₁), P² = −a₁₁/(2a₁₁₁),

with a₁₁ < 0. This gives 386 K, slightly above T₀, and a jump of 0.13 C/m². A grid search over all directions confirmed the transition to within 0.5 K.

Clamping changes this. With a₁₁ = 3.6×10⁶(T − 450 K) in SI units, a₁₁ is −2.5×10⁸ J m⁵/C⁴ at 380 K. The clamp adds Q₁₂²/s₊ = 3.3×10⁸ to the P₃⁴ coefficient and about 7.3×10⁸ to that of P₁⁴. Both sums are positive at 380 K and grow with temperature. The margin for P₃⁴ is thin: a₃₃* is only 0.8×10⁸ at 380 K and would vanish for Q₁₂ ≈ −0.0376 m⁴/C², so at small compression the order of the transition is sensitive to the rough inputs. Also a₁₂* = 1.6×10⁷ is positive, while a₁₃* = −2.45×10⁷ is slightly negative. Since P₁⁴ + P₂⁴ ≥ ½(P₁² + P₂²)², the quartic energy is at least

½a₁₁*X² + a₁₃*XZ + a₃₃*Z², X = P₁² + P₂², Z = P₃².

This is positive for all nonzero X, Z ≥ 0 if a₁₃*² < 2a₁₁*a₃₃*. At 380 K the left side is about 6×10¹⁴ and the right side about 8×10¹⁶, in the same units. The sixth-order coefficients are positive too. At the higher instability temperature, which is never below 380 K, every polarized state therefore costs energy. The transition is continuous in this model, and 560 K and 611 K are its Curie temperatures.

At small misfit the transition lies below 450 K, where a₁₁ is negative, and the clamp is what makes it continuous. A uniform polarization in a clamped film cannot produce its full spontaneous strain, and the elastic energy of the suppressed strain grows as P⁴ and opposes a sudden jump. At ±0.5 % the transition lies above 450 K, where a₁₁ is already positive, and the clamp only adds to it. Grid searches at ±0.1 % and ±0.5 % agree: 1 K above the transition the minimum is at P = 0, and 2 K below it |P| is about 0.02 to 0.04 C/m², well under the jump of the free crystal.

Just below the transition, compression gives polarization along [001]. Under tension the direction follows from

a₁₁*(P₁⁴ + P₂⁴) + a₁₂*P₁²P₂² = a₁₁*X² − (2a₁₁* − a₁₂*)P₁²P₂².

As a₁₂* < 2a₁₁*, the energy at given X is lowest for |P₁| = |P₂|, along an in-plane diagonal.

**What the lower temperature means**

T_out under tension is a property of the unpolarized state, which the film has already left. Take u = +0.1 %, for which T_out = 380 − 46 = 334 K. There the in-plane minimum has P₁ = P₂ = p = 0.147 C/m², and the coefficient of P₃² around it is

a₃* + 2a₁₃*p² + (2a₁₁₂ + a₁₂₃)p⁴.

The first term vanishes by the definition of T_out. The second is about −1×10⁶ J m/C². The third, with a₁₁₂ = 2.9×10⁹ and a₁₂₃ = 4.5×10¹⁰ J m⁹/C⁶, is about 2.4×10⁷ J m/C². The curvature is twice the sum; evaluated numerically it is 4.6×10⁷ J m/C². The polarized film is thus stable against a small P₃ at this temperature, and only because of the sixth-order coupling, since the quartic term alone is negative. A later transition, if there is one, must be sought from the polarized state.

**SrTiO3**

Here the question needs a correction. Bulk SrTiO3 remains paraelectric on cooling, so there is no bulk Curie temperature to shift. Strain shifts the parameter T₀, and quantum fluctuations determine whether a transition follows. The Barrett form describes this by replacing T in a₁ with

θ(T) = (T₁/2) coth(T₁/2T).

At high temperature θ approaches T. At T → 0 it saturates at T₁/2, the effect of zero-point motion. The elastic derivation did not use the temperature dependence of a₁, so the instability condition becomes

θ(T_c) = T₀ + Δ,

where Δ is the classical shift, in-plane or out-of-plane. Inverting the hyperbolic function,

tanh(T₁/2T_c) = (T₁/2)/(T₀ + Δ),

T_c = (T₁/2)/artanh[(T₁/2)/(T₀ + Δ)].

A solution with T_c > 0 requires the argument to lie between 0 and 1, that is T₀ + Δ > T₁/2.

The rough inputs are C = 8.0×10⁴ K, T₀ = 36 K, T₁ = 80 K, Q₁₁ = 0.046 and Q₁₂ = −0.014 m⁴/C², s₁₁ = 3.5 and s₁₂ = −0.85 TPa⁻¹. Then (Q₁₁ + Q₁₂)/s₊ = 0.032/(2.65×10⁻¹²) = 1.21×10¹⁰ J m/C², nearly the BaTiO3 value. The in-plane shift of T₀ is nevertheless only 171 K per percent, because C is about half as large. The out-of-plane shift is −150 K per percent. At half a percent,

u = +0.5 %, in-plane: T₀ + Δ = 121.5 K, T_c = 40/artanh(40/121.5) = 117 K;

u = −0.5 %, out-of-plane: T₀ + Δ = 110.8 K, T_c = 40/artanh(40/110.8) = 106 K.

At each of these misfits the other mode has T₀ + Δ < 0, so the unpolarized film never becomes unstable to it. The quantum correction to the two values above is small. With artanh x ≈ x + x³/3 for small x,

T_c ≈ (T₀ + Δ) − (T₁/2)²/[3(T₀ + Δ)],

which gives reductions of 4.4 K and 4.8 K, close to the 4.5 K and 5.0 K of the full formula.

Near the threshold the correction decides the outcome. Unstrained SrTiO3 misses the condition by T₁/2 − T₀ = 4 K. The required misfits are

4 K/(171 K per %) = +0.023 %, −4 K/(150 K per %) = −0.027 %.

Between them the unpolarized model film is stable against a small polarization at all temperatures. These thresholds rest on a small difference of two rough numbers: lowering T₀ by 1 K moves them to +0.029 % and −0.033 %, a change of about a quarter. The existence of a window around u = 0 is a firmer result than its width, because it requires only that the unstrained crystal stays paraelectric.

The quartic coefficients of SrTiO3 were not evaluated. Its T_c values are therefore stability limits, and they are transition temperatures provided that the onset is continuous.

**Limits of the result**

The strain u was held constant. Different thermal expansions of film and substrate make it depend on temperature, and u must then be taken at the transition itself. Misfit dislocations reduce it. Domains of different orientation can share the imposed strain, which this single-domain energy excludes.

The short circuit matters for T_out. If the surface charge of a uniformly polarized film were not compensated at all, the field energy P₃²/(2ε₀) would add 1/(2ε₀) to a₃*, neglecting the background dielectric response. This lowers T_out by 2ε₀C/(2ε₀) = C, or 1.7×10⁵ K for BaTiO3. Uniform out-of-plane polarization therefore needs nearly complete compensation.

In SrTiO3 the oxygen octahedra also tilt at low temperature, and the tilts couple to both strain and polarization. They are not treated explicitly here, so the thresholds in particular are estimates. For BaTiO3 the linear law for a₁ has been extended to about 600 K, and the Landau expansion remains a mean-field description.

The numerical output below includes two comparisons that bear on the derivation. The film energy agrees with a six-component elastic calculation in which the free strains are relaxed numerically, and the temperatures agree with the zeros of its curvature. For BaTiO3 at +0.5 % the misfit changes the in-plane curvature by −1.196×10⁸ J m/C², which is −2u(Q₁₁ + Q₁₂)/s₊. In the untransformed G the change vanishes to numerical accuracy, as the cancellation in the tempting solution requires.

Numbers as computed

```
BaTiO3 rough inputs: C = 1.7e+05 K, T0 = 380 K
  Q11, Q12 = 0.110, -0.043 m^4/C^2
  s11, s12 = 8.30, -2.70 1/TPa
  in-plane T0 shift per +1 % misfit: 360.2 K
  out-of-plane T0 shift per +1 % misfit: -462.3 K
  paraelectric biaxial stress at +0.5 %: 0.89 GPa
SrTiO3 rough inputs: C = 8.0e+04 K, T0 = 36 K
  Q11, Q12 = 0.046, -0.014 m^4/C^2
  s11, s12 = 3.50, -0.85 1/TPa
  in-plane T0 shift per +1 % misfit: 171.1 K
  out-of-plane T0 shift per +1 % misfit: -149.7 K
  paraelectric biaxial stress at +0.5 %: 1.89 GPa
BaTiO3 rough Q44 = 0.059 m^4/C^2, s44 = 9.2 1/TPa
BaTiO3 rough a11 = 3.6e+06*(T - 450 K), a12 = 4.9e+08 J m^5/C^4
BaTiO3 rough a111, a112, a123 = 6.6e+09, 2.9e+09, 4.5e+10 J m^9/C^6
BaTiO3 u = +0.5 %: T_in = 560.1 K, T_out = 148.8 K
  film a11, a33, a12, a13 at the higher one: 1.13e+09, 7.26e+08, 1.59e+07, -2.45e+07 J m^5/C^4
BaTiO3 u = -0.5 %: T_in = 199.9 K, T_out = 611.2 K
  film a11, a33, a12, a13 at the higher one: 1.31e+09, 9.10e+08, 1.59e+07, -2.45e+07 J m^5/C^4
BaTiO3 free crystal: first-order transition at 386.0 K, jump 0.132 C/m^2
BaTiO3 film u = -0.5 %: |P| 2 K below Tc = 0.020 C/m^2 (grid step 0.005)
BaTiO3 film u = -0.1 %: |P| 2 K below Tc = 0.035 C/m^2 (grid step 0.005)
BaTiO3 film u = +0.1 %: |P| 2 K below Tc = 0.035 C/m^2 (grid step 0.005)
BaTiO3 film u = +0.5 %: |P| 2 K below Tc = 0.021 C/m^2 (grid step 0.005)
BaTiO3 u = +0.1 %: lower stability temperature 333.8 K
  in-plane P1 = P2 there: 0.147 C/m^2
  z curvature in ordered film: 4.56e+07 J m/C^2
SrTiO3 rough T1 = 80 K; T1/2 - T0 = 4 K
SrTiO3 u = +0.5 %, in-plane: T0 + shift = 121.5 K, Tc = 117.0 K
SrTiO3 u = -0.5 %, out-of-plane: T0 + shift = 110.8 K, Tc = 105.9 K
SrTiO3 threshold misfits: +0.023 %, -0.027 %
  with T0 lower by 1 K: +0.029 %, -0.033 %
Curvature change at +0.5 %, BaTiO3, in-plane: -1.196e+08 J m/C^2
  same from untransformed G, relative size: 4e-10
Largest relative energy mismatch: 1e-15
Largest Curie temperature mismatch: 3e-05 K
```
